**Numerical test of the Lorentzian-disorder average and its band tail**

For independent Lorentzian site energies of centre $\varepsilon_0$ and half-width $\Gamma$, the averaged Green function at $\operatorname{Im}z>0$ is the clean one at $z-\varepsilon_0+i\Gamma$. The program averages three-site Green functions by quadrature over all site energies and asserts agreement with this formula; the largest error is about $10^{-16}$. It also asserts the rule for products of retarded functions, the ratio $(\eta+\Gamma)/\eta$ for squared amplitudes with $\eta=\operatorname{Im}z$, and the decay of the averaged evolution operator. A shift common to two sites obeys the formula, while opposite shifts violate it by 0.124. For a simple cubic band with oxide-like parameters, the density of states is asserted by two routes, a wave-vector sum and a time integral. In 300 disordered lattices, 70 levels lie below −0.3 eV against 73.6 expected; they match the 70 outlier sites sample by sample and vanish when site energies beyond 1 eV are set to zero. The output also gives the tail densities, the charge needed to move the Fermi level, and the sizes of several neglected effects. The printed sheet density and gate field assume a uniform potential across the 10 nm film. So much charge would in fact bend the bands strongly, and for the same shift at the gate side only, both values fall to roughly half.

## Numerical check

```python
# Result under test (Lloyd model): H = H0 + sum_i eps_i |i><i| with independent
# Lorentzian eps_i (centre e0, half-width Gamma) has, for Im z > 0,
#     < (z - H)^-1 > = (z - e0 + i Gamma - H0)^-1   exactly.
# H0: Hermitian clean Hamiltonian; G: Green function; eta = Im z.
# The second part applies it to a simple cubic s-band (hopping t, spacing a),
# with energies in eV measured from the clean lower band edge.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.special import expit, i0e, j0

rng = np.random.default_rng(7)

# ---------- exact averages on three sites, by quadrature over all energies ----
clean3 = np.array([[0.1, -0.6 + 0.2j, 0.3],
                   [-0.6 - 0.2j, -0.2, -0.5j],
                   [0.3, 0.5j, 0.0]])
assert np.allclose(clean3, clean3.conj().T)
centre, width = 0.2, 0.7
z1, z2 = 0.3 + 0.8j, -0.4 + 0.9j
points = 80
# eps = centre + width*tan(theta) with uniform theta is Lorentzian
theta = (np.arange(points) + 0.5) * np.pi / points - np.pi / 2
lorentz_nodes = centre + width * np.tan(theta)
eye3 = np.eye(3)
mean_g = np.zeros((3, 3), complex)
mean_gg = np.zeros((3, 3), complex)
mean_abs2 = 0.0
for first in lorentz_nodes:
    h = np.zeros((points, points, 3, 3), complex) + clean3
    h[:, :, 0, 0] += first
    h[:, :, 1, 1] += lorentz_nodes[:, None]
    h[:, :, 2, 2] += lorentz_nodes[None, :]
    g1 = np.linalg.inv(z1 * eye3 - h)
    g2 = np.linalg.inv(z2 * eye3 - h)
    mean_g += g1.mean(axis=(0, 1)) / points
    mean_gg += (g1 @ g2).mean(axis=(0, 1)) / points
    mean_abs2 += (np.abs(g1[:, :, 0, :]) ** 2).sum(axis=-1).mean() / points
shifted1 = np.linalg.inv((z1 - centre + 1j * width) * eye3 - clean3)
shifted2 = np.linalg.inv((z2 - centre + 1j * width) * eye3 - clean3)
error_g = np.abs(mean_g - shifted1).max()
error_gg = np.abs(mean_gg - shifted1 @ shifted2).max()
assert error_g < 1e-7 and error_gg < 1e-7
# advanced side: opposite shift, tested on a two-site average below
abs2_ratio = mean_abs2 / (np.abs(shifted1[0]) ** 2).sum()
abs2_formula = (z1.imag + width) / z1.imag
assert abs(abs2_ratio - abs2_formula) < 1e-6

# pole in one site energy, another site being already replaced by centre-i*width
partial = clean3 + np.diag([0, centre - 1j * width, 0.5])
pole = 1 / np.linalg.inv(z1 * eye3 - partial)[0, 0]
singular = z1 * eye3 - partial - np.diag([pole, 0, 0])
assert pole.imag >= z1.imag
assert np.linalg.svd(singular, compute_uv=False)[-1] < 1e-12

# ---------- two sites: role of correlation, advanced side, time evolution -----
clean2 = np.array([[0.0, -0.6], [-0.6, 0.0]])
eye2 = np.eye(2)
nodes2 = width * np.tan(theta)


def pair_average(z, sign):
    total = [np.linalg.inv(z * eye2 - clean2 - np.diag([e, sign * e]))
             for e in nodes2]
    return np.mean(total, axis=0)


target2 = np.linalg.inv((z1 + 1j * width) * eye2 - clean2)
error_common = np.abs(pair_average(z1, 1) - target2).max()
error_opposed = np.abs(pair_average(z1, -1) - target2).max()
assert error_common < 1e-7 and error_opposed > 0.05
independent_adv = np.mean([[np.linalg.inv(np.conj(z1) * eye2 - clean2
                                          - np.diag([e, f]))
                            for f in nodes2] for e in nodes2], axis=(0, 1))
target_adv = np.linalg.inv((np.conj(z1) - 1j * width) * eye2 - clean2)
assert np.abs(independent_adv - target_adv).max() < 1e-7

sample_h = np.zeros((200000, 2, 2)) + clean2
site_draws = width * rng.standard_cauchy((200000, 2))
sample_h[:, 0, 0] += site_draws[:, 0]
sample_h[:, 1, 1] += site_draws[:, 1]
levels, vectors = np.linalg.eigh(sample_h)
time = 1.3
evolved = np.einsum('sik,sk,sjk->ij', vectors, np.exp(-1j * levels * time),
                    vectors) / len(levels)
# statistical error is about 0.002
assert np.abs(evolved - expm(-1j * clean2 * time)
              * np.exp(-width * time)).max() < 0.015

# ---------- oxide example: parameters ----------------------------------------
spacing = 0.45e-9
mass_ratio = 0.35
gamma = 0.010
hop = const.hbar**2 / (2 * mass_ratio * const.m_e * spacing**2) / const.e
thermal = const.k * 300 / const.e
per_volume = 2 / (spacing * 100) ** 3      # both spins, per cm^3

cosine = np.cos((np.arange(100) + 0.5) * np.pi / 100)
band = 2 * hop * (3 - cosine[:, None, None] - cosine[None, :, None]
                  - cosine[None, None, :])


def tail_dos(energy, half_width=gamma):
    """Clean density of states at the shifted energy, per site and spin."""
    return -np.mean(1 / (energy + 1j * half_width - band)).imag / np.pi


def states_below(energy, levels_clean=band):
    return np.mean(0.5 + np.arctan((energy - levels_clean) / gamma) / np.pi)


# independent road: time integral of the lattice propagator
tau = np.arange(125001) * 0.02
weights = np.ones(tau.size)
weights[1:-1:2], weights[2:-1:2] = 4, 2
damped = weights * 0.02 / 3 * j0(2 * hop * tau) ** 3 * np.exp(-gamma * tau)


def time_dos(energy):
    return damped @ np.cos((energy - 6 * hop) * tau) / np.pi


for energy in (0.0, -0.1, -0.5):
    assert abs(time_dos(energy) / tail_dos(energy) - 1) < 1e-3


def clean_green(depth):
    """Clean local Green function at a real energy below the edge."""
    def f(s):
        return 2 * s * np.exp(-depth * s * s) * i0e(2 * hop * s * s) ** 3
    return -(quad(f, 0, 3, limit=200)[0] + quad(f, 3, np.inf, limit=200)[0])


probe = -0.3
green_probe = np.mean(1 / (probe - band))
slope_probe = np.mean(1 / (probe - band) ** 2)      # equals -dG0/dE
assert abs(clean_green(-probe) / green_probe - 1) < 1e-5
green_edge = clean_green(0.0)
edge_binding = 1 / green_edge
probe_binding = 1 / green_probe
site_weight = green_probe**2 / slope_probe

# density of single-site bound states, from finite differences of 1/G0
step = 1e-3
binding_slope = (1 / np.mean(1 / (probe + step - band))
                 - 1 / np.mean(1 / (probe - step - band))) / (2 * step)
outlier_dos = (gamma / np.pi / (probe_binding**2 + gamma**2)
               * abs(binding_slope))
assert abs(outlier_dos / tail_dos(probe) - 1) < 0.01
assert abs(gamma / np.pi * slope_probe / tail_dos(probe) - 1) < 0.01
# far below the whole band
far = -400 * hop
assert abs(tail_dos(far) * np.pi * far**2 / gamma - 1) < 0.05

# parabolic band edge
prefactor = 1 / (4 * np.pi**2 * hop**1.5)


def parabolic(energy, half_width=gamma):
    return prefactor * np.sqrt(energy + 1j * half_width).real


def convolved(u):
    return 2 * u * u * gamma / np.pi / ((-0.05 - u * u) ** 2 + gamma**2)


integral = quad(convolved, 0, 2, limit=200)[0] + quad(convolved, 2, np.inf)[0]
assert abs(prefactor * integral / parabolic(-0.05) - 1) < 1e-5
edge_error = abs(parabolic(0) / tail_dos(0) - 1)
finer_error = abs(parabolic(0, gamma / 4) / tail_dos(0, gamma / 4) - 1)
assert edge_error < 0.2 and finer_error < 0.7 * edge_error

# ---------- diagonalization of disordered 6 x 6 x 6 lattices ------------------
side = 6
sites = side**3
ring = np.roll(np.eye(side), 1, axis=0)
ring = -hop * (ring + ring.T)
one = np.eye(side)
lattice = (np.kron(np.kron(ring, one), one) + np.kron(np.kron(one, ring), one)
           + np.kron(np.kron(one, one), ring) + 6 * hop * np.eye(sites))
finite_band = np.linalg.eigvalsh(lattice)
finite_green = np.mean(1 / (probe - finite_band))
threshold = 1 / finite_green

single = lattice.copy()
single[0, 0] += threshold
single_levels, single_vectors = np.linalg.eigh(single)
assert abs(single_levels[0] - probe) < 1e-9
assert abs(single_vectors[0, 0] ** 2 - finite_green**2
           / np.mean(1 / (probe - finite_band) ** 2)) < 1e-9

samples = 300
deep, outliers, deep_trimmed, far_sites = [], [], [], 0
for _ in range(samples):
    eps = gamma * rng.standard_cauchy(sites)
    deep.append(np.sum(np.linalg.eigvalsh(lattice + np.diag(eps)) < probe))
    outliers.append(np.sum(eps < threshold))
    far_sites += np.sum(np.abs(eps) > 1)
    trimmed = np.where(np.abs(eps) > 1, 0, eps)
    deep_trimmed.append(np.sum(
        np.linalg.eigvalsh(lattice + np.diag(trimmed)) < probe))
deep, outliers = np.array(deep), np.array(outliers)
expected_deep = samples * sites * states_below(probe, finite_band)
assert abs(deep.sum() - expected_deep) < 4 * deep.std() * np.sqrt(samples)
mismatch = np.abs(deep - outliers).sum()
assert mismatch <= 0.15 * deep.sum()
assert sum(deep_trimmed) <= 0.05 * deep.sum()
far_fraction = 2 / np.pi * np.arctan(gamma / 1.0)
far_expected = samples * sites * far_fraction
assert abs(far_sites - far_expected) < 5 * np.sqrt(far_expected)

# ---------- neglected hopping disorder: second-order shift of the edge --------
spread = 0.1 * hop
grid = np.arange(sites).reshape(side, side, side)
shifts = []
for _ in range(60):
    change = np.zeros((sites, sites))
    for axis in range(3):
        partner = np.roll(grid, 1, axis=axis).ravel()
        bond = spread * rng.standard_normal(sites)
        change[grid.ravel(), partner] += bond
        change[partner, grid.ravel()] += bond
    lowest = np.linalg.eigvalsh(lattice + change)[0]
    shifts.append(lowest - change.sum() / sites)
excited = finite_band[1:]
finite_shift = -spread**2 / sites * np.sum((12 - excited / hop) / excited)
# sampling noise and fourth-order terms are a few per cent
assert abs(np.mean(shifts) / finite_shift - 1) < 0.10
edge_shift = spread**2 * (12 * green_edge + 1 / hop)

# ---------- charge needed to move the Fermi level ----------------------------
energies = np.linspace(-1.2, 0.8, 401)
dos_curve = np.array([time_dos(e) for e in energies])
cold = states_below(-0.1) - states_below(-0.5)
assert abs(simpson(dos_curve[140:221], x=energies[140:221]) / cold - 1) < 1e-3
filling = (expit((-0.1 - energies) / thermal)
           - expit((-0.5 - energies) / thermal))
warm = simpson(dos_curve * filling, x=energies)
warm_above = simpson((dos_curve * filling)[240:], x=energies[240:])
film = 10e-9
sheet = warm * per_volume * film * 100
field = sheet * 1e4 * const.e / (3.9 * const.epsilon_0) / 1e8
repulsion = const.e / (4 * np.pi * const.epsilon_0 * 10 * spacing)
urbach = 0.015
excess = tail_dos(probe) / (tail_dos(0) * np.exp(probe / urbach))

print(f"three-site test: centre {centre}, half-width {width}, z = {z1}")
print(f"largest error of averaged G: {error_g:.1e}")
print(f"largest error of averaged product G(z1)G(z2): {error_gg:.1e}")
print(f"pole in the site energy: {pole.real:.4f} + {pole.imag:.4f} i")
print(f"mean |G|^2 sum over |mean G|^2 sum: {abs2_ratio:.6f}")
print(f"(eta + Gamma)/eta: {abs2_formula:.6f}")
print(f"two sites, common shift, error of theorem: {error_common:.1e}")
print(f"two sites, opposite shifts, error of theorem: {error_opposed:.4f}")
print(f"site spacing: {spacing*1e9:.2f} nm; mass ratio: {mass_ratio:.2f}")
print(f"hopping t: {hop:.4f} eV; clean bandwidth 12t: {12*hop:.3f} eV")
print(f"half-width Gamma: {gamma*1e3:.1f} meV")
print(f"hbar/(2 Gamma): {const.hbar/(2*gamma*const.e)*1e15:.1f} fs")
print(f"site density: {per_volume/2:.3e} cm^-3")
print("density of states, both spins, cm^-3 eV^-1: lattice, parabolic")
for energy in (0.0, -0.1, -0.3, -0.5, -1.0, -3.0):
    print(f"  E = {energy:4.1f} eV: {tail_dos(energy)*per_volume:.3e}, "
          f"{parabolic(energy)*per_volume:.3e}")
print(f"clean G0 at the edge: {green_edge:.4f} eV^-1")
print(f"site energy that just binds at the edge: {edge_binding:.3f} eV")
print(f"site energy that binds at -0.3 eV: {probe_binding:.3f} eV")
print(f"weight of that state on its site: {site_weight:.3f}")
print(f"single-outlier density at -0.3 eV: {outlier_dos*per_volume:.3e}"
      " cm^-3 eV^-1")
print(f"disordered lattices: {samples} samples of {sites} sites")
print(f"binding threshold in the finite lattice: {threshold:.3f} eV")
print(f"states below -0.3 eV, theorem: {expected_deep:.1f}")
print(f"states below -0.3 eV, diagonalization: {deep.sum()}")
print(f"outlier sites past the threshold: {outliers.sum()}")
print(f"sum of sample-by-sample mismatches: {mismatch}")
print(f"states left after zeroing |eps| > 1 eV: {sum(deep_trimmed)}")
print(f"fraction of sites with |eps| > 1 eV: {far_fraction*100:.3f} %")
print("added electrons, Fermi level from -0.5 to -0.1 eV:")
print(f"  at 0 K: {cold*per_volume:.3e} cm^-3")
print(f"  at 300 K: {warm*per_volume:.3e} cm^-3")
print(f"  of these above the clean edge: {warm_above*per_volume:.3e} cm^-3")
print(f"sheet density in a {film*1e9:.0f} nm film at uniform potential, 300 K: {sheet:.3e} cm^-2")
print(f"field in a gate oxide of permittivity 3.9, uniform film potential: {field:.3f} MV/cm")
print(f"thermal energy at 300 K: {thermal*1e3:.2f} meV")
print(f"edge shift by 10 % hopping disorder: {edge_shift*1e3:.2f} meV")
print(f"hopping test, 6^3 lattice: sampled {np.mean(shifts)*1e3:.2f} meV, "
      f"second order {finite_shift*1e3:.2f} meV")
print(f"repulsion at one spacing, permittivity 10: {repulsion:.3f} eV")
print(f"model over {urbach*1e3:.0f} meV exponential tail at -0.3 eV: "
      f"{excess:.2e}")
print("all tests passed")
```

Running it gives:

```
three-site test: centre 0.2, half-width 0.7, z = (0.3+0.8j)
largest error of averaged G: 1.5e-16
largest error of averaged product G(z1)G(z2): 1.6e-16
pole in the site energy: 0.2166 + 1.1007 i
mean |G|^2 sum over |mean G|^2 sum: 1.875000
(eta + Gamma)/eta: 1.875000
two sites, common shift, error of theorem: 6.7e-16
two sites, opposite shifts, error of theorem: 0.1239
site spacing: 0.45 nm; mass ratio: 0.35
hopping t: 0.5376 eV; clean bandwidth 12t: 6.451 eV
half-width Gamma: 10.0 meV
hbar/(2 Gamma): 32.9 fs
site density: 1.097e+22 cm^-3
density of states, both spins, cm^-3 eV^-1: lattice, parabolic
  E =  0.0 eV: 1.024e+20, 9.974e+19
  E = -0.1 eV: 2.365e+19, 2.227e+19
  E = -0.3 eV: 1.322e+19, 1.287e+19
  E = -0.5 eV: 9.715e+18, 9.974e+18
  E = -1.0 eV: 5.960e+18, 7.053e+18
  E = -3.0 eV: 2.102e+18, 4.072e+18
clean G0 at the edge: -0.4701 eV^-1
site energy that just binds at the edge: -2.127 eV
site energy that binds at -0.3 eV: -2.820 eV
weight of that state on its site: 0.664
single-outlier density at -0.3 eV: 1.322e+19 cm^-3 eV^-1
disordered lattices: 300 samples of 216 sites
binding threshold in the finite lattice: -2.802 eV
states below -0.3 eV, theorem: 73.6
states below -0.3 eV, diagonalization: 70
outlier sites past the threshold: 70
sum of sample-by-sample mismatches: 0
states left after zeroing |eps| > 1 eV: 0
fraction of sites with |eps| > 1 eV: 0.637 %
added electrons, Fermi level from -0.5 to -0.1 eV:
  at 0 K: 5.676e+18 cm^-3
  at 300 K: 5.921e+18 cm^-3
  of these above the clean edge: 1.179e+17 cm^-3
sheet density in a 10 nm film at uniform potential, 300 K: 5.921e+12 cm^-2
field in a gate oxide of permittivity 3.9, uniform film potential: 2.747 MV/cm
thermal energy at 300 K: 25.85 meV
edge shift by 10 % hopping disorder: -10.93 meV
hopping test, 6^3 lattice: sampled -8.60 meV, second order -8.54 meV
repulsion at one spacing, permittivity 10: 0.320 eV
model over 15 meV exponential tail at -0.3 eV: 6.26e+07
all tests passed
```
